Dear colleague,

When the current through your HVDC valve reaches zero, the two bases of each thyristor still hold charge. That charge must fall below a critical value before the valve sees forward voltage again, and this sets the smallest extinction angle you can allow. Below I derive the charge at current zero, then the turn-off time, then the angle.

\section*{Premises and conventions}

The valve is a model: identical silicon thyristors in series, so that each carries the same current $I(t)$. Current is positive from anode to cathode. In each thyristor $x$ runs from the anode junction at $x=0$, through the n base and the p base, to the cathode junction at $x=d$. The area is $A$, the elementary charge is $q$, and $p_0(x)$ is the equilibrium hole density. The stored charge is the excess hole charge of both bases,
\begin{equation}
Q(t)=qA\int_0^d\left[p(x,t)-p_0(x)\right]dx .
\label{eq:Qdef}
\end{equation}
I use five premises.
\begin{enumerate}
\item Excess holes recombine at the rate $(p-p_0)/\tau$, with one constant lifetime $\tau$ in both bases and at all densities. There is no avalanche generation.
\item The emitters are ideal: at $x=0$ the current is carried by holes alone, and at $x=d$ by electrons alone. This holds for either sign of the current.
\item Before commutation the current has the steady value $I_F$. It then falls linearly, with slope $-a$ and $a>0$.
\item Charging currents of the junction capacitances are left out.
\item There is a least steady on-state current, the holding current $I_H$. A reapplied forward voltage turns the thyristor on again if its stored charge exceeds the steady charge belonging to $I_H$, and leaves it off otherwise.
\end{enumerate}

\section*{The charge balance}

Let $J_p$ be the hole current density along $x$. Continuity of holes reads
\begin{equation}
\frac{\partial p}{\partial t}=-\frac{1}{q}\frac{\partial J_p}{\partial x}-\frac{p-p_0}{\tau}.
\end{equation}
Multiply by $qA$ and integrate from $0$ to $d$. The derivative term integrates to boundary values, and the last term becomes $Q/\tau$ because $\tau$ is constant:
\begin{equation}
\frac{dQ}{dt}=A J_p(0,t)-A J_p(d,t)-\frac{Q}{\tau}.
\end{equation}
By the second premise $AJ_p(0,t)=I(t)$ and $J_p(d,t)=0$. Hence
\begin{equation}
\frac{dQ}{dt}=I(t)-\frac{Q}{\tau}.
\label{eq:balance}
\end{equation}
A positive current fills the bases, a negative current empties them, and recombination acts at all times. In a steady state $dQ/dt=0$, so a steady current $I$ stores the charge $I\tau$. The fifth premise therefore fixes the critical charge:
\begin{equation}
Q_{\rm crit}=I_H\tau .
\label{eq:Qcrit}
\end{equation}

\section*{The charge at current zero}

Let the fall begin at $t=0$, so that
\begin{equation}
I(t)=I_F-at,\qquad Q(0)=I_F\tau .
\end{equation}
Multiplying Eq.~(\ref{eq:balance}) by $e^{t/\tau}$ turns its two charge terms into one derivative:
\begin{equation}
\frac{d}{dt}\left(Q\,e^{t/\tau}\right)=(I_F-at)\,e^{t/\tau}.
\end{equation}
Integrate from $0$ to $t$, using integration by parts on the right:
\begin{equation}
Q(t)\,e^{t/\tau}-I_F\tau=\tau(I_F-at)\,e^{t/\tau}-I_F\tau+a\tau^2\left(e^{t/\tau}-1\right).
\end{equation}
The terms $-I_F\tau$ cancel. Division by $e^{t/\tau}$ gives
\begin{equation}
Q(t)=\tau(I_F-at)+a\tau^2\left(1-e^{-t/\tau}\right).
\label{eq:Qt}
\end{equation}
The first term is the charge a steady current of the present size would store. The second is the lag: the charge has not yet followed the falling current. At $t_0=I_F/a$ the current is zero, the first term vanishes, and the lag remains:
\begin{equation}
Q_0=a\tau^2\left[1-\exp\left(-\frac{I_F}{a\tau}\right)\right].
\label{eq:Q0}
\end{equation}

The two limits are easiest to see with $\xi=I_F/(a\tau)$, the duration of the fall in units of the lifetime. Then
\begin{equation}
Q_0=I_F\tau\,\frac{1-e^{-\xi}}{\xi}.
\label{eq:Q0xi}
\end{equation}
For an abrupt interruption $\xi\to0$, the fraction tends to 1 and $Q_0\to I_F\tau$: the whole steady charge is left behind. For a slow fall $\xi\to\infty$, and the ratio of $Q_0$ to $a\tau^2$ tends to 1. The slope then decides the charge, and the earlier current drops out.

Between the limits the fraction decreases with $\xi$. Its derivative is $[(1+\xi)e^{-\xi}-1]/\xi^2$, which is negative because $e^{\xi}>1+\xi$ for $\xi>0$. At fixed $I_F$ and $\tau$, a steeper fall therefore leaves more charge.

\section*{A slope that varies during commutation}

In your inverter the slope is set by the line. Take an inductance $L$ in each phase and a constant direct current $I_F$. While two valves conduct together, the outgoing one carries $I$ and the incoming one $I_F-I$. With $v$ the line voltage that drives the transfer, the voltages around the loop give
\begin{equation}
v=L\frac{d(I_F-I)}{dt}-L\frac{dI}{dt}=-2L\frac{dI}{dt}.
\end{equation}
The slope follows the sinusoidal $v$ and so is not constant. Equation~(\ref{eq:Q0}) still serves as an upper bound if $a$ is read as the largest downward slope during the fall.

To show this, let $u$ be the time counted backwards from current zero. Integrating Eq.~(\ref{eq:balance}) over the whole past, with a bounded charge in the distant past, gives
\begin{equation}
Q_0=\int_0^\infty I(u)\,e^{-u/\tau}\,du .
\label{eq:memory}
\end{equation}
The current was never above $I_F$. It reaches zero at $u=0$ with a downward slope of at most $a$, so it was never above $au$ either. Since the weight $e^{-u/\tau}$ is positive, a larger current at any $u$ can only raise the integral. Therefore
\begin{equation}
Q_0\le\int_0^{I_F/a}au\,e^{-u/\tau}\,du+\int_{I_F/a}^{\infty}I_F\,e^{-u/\tau}\,du
=a\tau^2\left(1-e^{-I_F/(a\tau)}\right).
\label{eq:bound}
\end{equation}
The right-hand side is the charge of the linear fall. Among all falls from $I_F$ whose slope stays within $a$, the linear one with slope $a$ leaves the most charge.

\section*{The turn-off time}

Let $s=t-t_0$ be the time after current zero. The circuit-commutated turn-off time $t_q$ is the shortest interval from current zero to the return of forward voltage for which the thyristor stays off.

Suppose first that no reverse current flows. With $I=0$, Eq.~(\ref{eq:balance}) leaves recombination alone:
\begin{equation}
Q(s)=Q_0\,e^{-s/\tau}.
\end{equation}
This falls steadily, so it crosses $Q_{\rm crit}$ once. Setting $Q(t_q)=Q_{\rm crit}$ gives, for $Q_0>Q_{\rm crit}$,
\begin{equation}
t_q=\tau\ln\frac{Q_0}{Q_{\rm crit}}
=\tau\ln\left\{\frac{a\tau}{I_H}\left[1-\exp\left(-\frac{I_F}{a\tau}\right)\right]\right\}.
\label{eq:tq}
\end{equation}
For an abrupt interruption $Q_0=I_F\tau$, and the lifetime cancels inside the logarithm:
\begin{equation}
t_q^{\rm abrupt}=\tau\ln\frac{I_F}{I_H}.
\label{eq:abrupt}
\end{equation}
Subtracting Eq.~(\ref{eq:tq}) and using Eq.~(\ref{eq:Q0xi}) shows what the finite slope gains you:
\begin{equation}
t_q^{\rm abrupt}-t_q=\tau\ln\frac{\xi}{1-e^{-\xi}} .
\label{eq:gain}
\end{equation}
This is positive, since $1-e^{-\xi}<\xi$ for $\xi>0$.

\section*{What the reverse current changes}

Now let a reverse current of magnitude $r(s)\ge0$ flow until the thyristor recovers its reverse blocking at $s=t_r$, and let the current be zero afterwards. Put $I=-r$ in Eq.~(\ref{eq:balance}), multiply by $e^{s/\tau}$ and integrate:
\begin{equation}
Q(s)\,e^{s/\tau}=Q_0-\int_0^{s}r(s')\,e^{s'/\tau}\,ds' .
\label{eq:reverse}
\end{equation}
The integral cannot be negative, so $Q(s)\le Q_0e^{-s/\tau}$. Reverse current can shorten the turn-off time but cannot lengthen it, and Eq.~(\ref{eq:tq}) is an upper bound.

If the linear fall continues through zero, then $r=as$ up to $t_r$. With $\xi_r=t_r/\tau$, the charge trapped at recovery is
\begin{equation}
Q_r=Q_0e^{-\xi_r}-a\tau^2\left(\xi_r-1+e^{-\xi_r}\right).
\label{eq:Qr}
\end{equation}
Provided $Q_r>Q_{\rm crit}$, the trapped charge decays by recombination from $t_r$ onwards. Counted from current zero, the turn-off time is then
\begin{equation}
t_q^{\rm rev}=t_r+\tau\ln\frac{Q_r}{Q_{\rm crit}} .
\label{eq:tqrev}
\end{equation}
The time $t_r$ must be added, because the logarithm starts its clock at recovery. Inserting Eq.~(\ref{eq:Qr}) and drawing $t_r$ into the logarithm gives the equivalent form
\begin{equation}
t_q^{\rm rev}=\tau\ln\frac{Q_0-a\tau^2\left[1-(1-\xi_r)e^{\xi_r}\right]}{Q_{\rm crit}} .
\label{eq:tqrev2}
\end{equation}

This form bears on how you use a recovery measurement. The reverse current removes the charge $at_r^2/2$, and you might subtract just that from $Q_0$ in Eq.~(\ref{eq:tq}). The square bracket, however, equals $\int_0^{\xi_r}ye^{y}\,dy$, which is larger than $\int_0^{\xi_r}y\,dy=\xi_r^2/2$. The plain subtraction thus gives too long a time. Charge removed at time $s$ is what survives of an amount larger by $e^{s/\tau}$ at current zero, and it must be counted with that weight.

\section*{From time to extinction angle}

Let the line frequency be $f$ and $\omega=2\pi f$. Once the outgoing valve blocks, it has the voltage $-v$ across it, as long as no other commutation disturbs the line voltages. It is then reverse biased until $v$ passes through zero. The extinction angle $\gamma$ is the phase between current zero and that instant, so the valve has the time $\gamma/\omega$ to recover. It stays off if this time is at least the turn-off time. By the two bounds above, the condition
\begin{equation}
\gamma\ge\gamma_{\min}=\omega\tau\ln\frac{Q_0}{Q_{\rm crit}},
\qquad Q_0=a\tau^2\left[1-\exp\left(-\frac{I_F}{a\tau}\right)\right],
\label{eq:gamma}
\end{equation}
is sufficient for any fall from $I_F$ with slope up to $a$, with or without reverse current. For a linear fall without reverse current it is also necessary. The angle is in radians here.

\section*{Numerical illustration}

Take a line at 50 Hz, a direct current of 2000 A and a controller that holds the extinction angle at 15 degrees or more. The thyristor parameters are assumed: a lifetime of 0.1 ms and a holding current of 1 A. The slope of the fall is also assumed, at 5000 A/ms.

The fall lasts $\xi=$ 4.00 lifetimes. Equation~(\ref{eq:Q0}) gives a charge at current zero of 49.1 mC, compared with 200 mC in the steady on-state. The critical charge from Eq.~(\ref{eq:Qcrit}) is 0.100 mC. The results are as follows.
\begin{itemize}
\item Without reverse current, Eq.~(\ref{eq:tq}) gives $t_q=$ 0.620 ms, or a minimum extinction angle of 11.2 degrees.
\item For an abrupt interruption, Eq.~(\ref{eq:abrupt}) gives 0.760 ms, or 13.7 degrees.
\item If the linear fall continues through zero and reverse blocking returns after an assumed 0.06 ms, the trapped charge is 19.5 mC. Equation~(\ref{eq:tqrev}) then gives 0.587 ms, or 10.6 degrees.
\end{itemize}
The controller's limit of 15 degrees provides 0.833 ms. Without reverse current, the charge left when forward voltage returns is 0.0118 mC, which is below the critical charge, so the model valve stays off. In these units the margin is a factor of 8.48 in charge, or 3.85 degrees in angle.